# Coverage against exposure for Kisliuk sticking without desorption: test program

```python
"""Kisliuk uptake without desorption of the chemisorbed layer.
Result under test: E = -K ln(1-x) - (K-1) x
x: filled fraction of adsorption sites; s0: sticking on the clean surface;
E: s0 times incident molecules per site; K: precursor parameter in
s(x) = s0 (1-x) / (1 + (K-1) x).
Example: rough model of CO uptake on a fresh fcc-Ni(100) film.
"""
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import lambertw


def sticking_ratio(x, K):
    return (1 - x) / (1 + (K - 1) * x)


def exposure(x, K):
    return -K * np.log1p(-x) - (K - 1) * x


def coverage(E, K):
    a = (K - 1) / K
    return 1 + lambertw(-a * np.exp(-a - E / K)).real / a


# Integral of the definition against the closed form.
quad_error = 0.0
for K in (0.0, 0.05, 0.2, 1.0, 2.0, 5.0):
    for x in (0.1, 0.5, 0.9, 0.99):
        direct = quad(lambda y: 1 / sticking_ratio(y, K), 0, x,
                      epsabs=1e-11, epsrel=1e-11)[0]
        quad_error = max(quad_error, abs(direct - exposure(x, K)))
assert quad_error < 1e-8

# Rate equation against the inverse and both limits.
ode_error = 0.0
for K in (0.2, 2.0):
    E_late = 3.0 if K < 1 else 15.0
    points = [0.01, 0.5, 1.0, E_late]
    run = solve_ivp(lambda E, y: [sticking_ratio(y[0], K)], (0, E_late),
                    [0.0], t_eval=points, method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.05)
    assert run.success
    x_ode = run.y[0]
    ode_error = max(ode_error,
                    np.max(np.abs(x_ode - coverage(np.array(points), K))))
    assert abs(x_ode[0] - (0.01 - K * 0.01**2 / 2)) < 2 * 0.01**3
    late_empty = np.exp(-(E_late + K - 1) / K)
    assert abs((1 - x_ode[-1]) / late_empty - 1) < 2e-3
assert ode_error < 1e-8

# Individual precursor walks on a lattice; every incident molecule is trapped.
targets = (0.5, 0.9, 0.99)


def walk_exposures(p_chem, p_escape, p_escape_filled, near_hops, seed):
    draw = random.Random(seed).random
    side = 200
    sites = side * side
    steps = (1, -1, side, -side)
    filled = bytearray(sites)
    goals = [round(x * sites) for x in targets]
    landed_at_goal = []
    adsorbed = landed = 0
    while adsorbed < goals[-1]:
        landed += 1
        site = int(draw() * sites)
        while True:
            u = draw()
            if filled[site]:
                if u < p_escape_filled:
                    break
            elif u < p_chem:
                filled[site] = 1
                adsorbed += 1
                if adsorbed in goals:
                    landed_at_goal.append(landed)
                break
            elif u < p_chem + p_escape:
                break
            if near_hops:
                site = (site + steps[int(4 * draw())]) % sites
            else:
                site = int(draw() * sites)
    clean_sticking = p_chem / (p_chem + p_escape)
    return clean_sticking * np.array(landed_at_goal) / sites


p_chem, p_escape, p_escape_filled = 0.4, 0.1, 0.1
s0 = p_chem / (p_chem + p_escape)
K = p_escape_filled / (p_chem + p_escape)
xs = np.array(targets)
E_formula = exposure(xs, K)
random_runs = np.array([walk_exposures(p_chem, p_escape, p_escape_filled,
                                       False, seed) for seed in range(4)])
E_random = random_runs.mean(axis=0)
# Counting noise of the averaged runs is below one percent.
assert np.max(np.abs(E_random / E_formula - 1)) < 0.025
slow_runs = np.array([walk_exposures(0.3, 0.1, 0.8, False, seed)
                      for seed in range(10, 14)])
E_slow = slow_runs.mean(axis=0)
assert np.max(np.abs(E_slow / exposure(xs, 0.8 / 0.4) - 1)) < 0.03
near_runs = np.array([walk_exposures(p_chem, p_escape, p_escape_filled,
                                     True, seed) for seed in range(20, 24)])
E_near = near_runs.mean(axis=0)
near_error = near_runs.std(axis=0, ddof=1) / 2

# Gas arrival and laboratory time.
temperature = 300.0
pressure_torr = 1e-6
pressure = pressure_torr * const.torr
mass = (12.011 + 15.999) * const.atomic_mass
kT = const.k * temperature
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
# Maxwell average of the velocity component toward the surface.
speed_unit = np.sqrt(kT / mass)
mean_inward = speed_unit * quad(
    lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(pressure / kT * mean_inward / flux - 1) < 1e-8
lattice_nm = 0.35
nickel_density = 2 / (lattice_nm * 1e-9)**2
site_density = nickel_density / 2
arrival = flux / site_density
times = E_formula / (s0 * arrival)
langmuir_times = exposure(xs, 1.0) / (s0 * arrival)
mean_free_path = kT / (np.sqrt(2) * np.pi * (0.4e-9)**2 * pressure)

# First-order loss from the chemisorbed state, without recapture.
prefactor = 1e15


def time_with_loss(x_end, loss_rate):
    def inverse_rate(x):
        net = arrival * s0 * sticking_ratio(x, K) - loss_rate * x
        assert net > 0
        return 1 / net
    return quad(inverse_rate, 0, x_end, epsrel=1e-9, limit=200)[0]


assert abs(time_with_loss(0.99, 0.0) / times[-1] - 1) < 1e-7
binding_eV = (1.2, 1.1)
loss_rates = [prefactor * np.exp(-e * const.e / kT) for e in binding_eV]
loss_times = [time_with_loss(0.99, rate) for rate in loss_rates]


# Mobile molecules that exclude nearest neighbours: hard-square lattice gas.
def exclusion_exposures(width):
    states = np.array([s for s in range(2**width)
                       if s & ((s << 1 | s >> (width - 1))
                               & (2**width - 1)) == 0])
    number = np.array([bin(s).count("1") for s in states])
    allowed = (states[:, None] & states[None, :]) == 0
    own_empty = (states & 1) == 0
    around_mask = 1 | 2 | (1 << (width - 1))
    around_empty = (states & around_mask) == 0
    fillings, available = [0.0], [1.0]
    for activity in np.logspace(-4, 2.7, 300):
        weight = activity**(number / 2)
        transfer = allowed * np.outer(weight, weight)
        top = len(states) - 1
        value, vector = eigh(transfer, subset_by_index=[top, top])
        psi = vector[:, 0]
        theta = np.sum(psi**2 * number) / width
        neighbour_part = transfer @ (psi * own_empty)
        free = np.sum(neighbour_part[around_empty]**2) / value[0]**2
        assert abs(free * activity / theta - 1) < 1e-6
        fillings.append(2 * theta)
        available.append(free)
    fillings, available = np.array(fillings), np.array(available)
    assert np.all(np.diff(fillings) > 0) and fillings[-1] > 0.99
    integrand = (available + K * (1 - available)) / available
    total = cumulative_trapezoid(integrand, fillings, initial=0)
    return np.interp(xs, fillings, total), np.interp(xs, fillings, available)


E_exclusion, free_fraction = exclusion_exposures(10)
E_narrow, _ = exclusion_exposures(8)
width_change = np.max(np.abs(E_narrow / E_exclusion - 1))
assert width_change < 0.03
apparent_K = (E_exclusion - xs) / (-np.log1p(-xs) - xs)

print(f"Largest quadrature difference in E: {quad_error:.1e} [1]")
print(f"Largest rate-equation difference in x: {ode_error:.1e} [1]")
print(f"Chemisorb, escape, escape over filled: {p_chem}, {p_escape}, "
      f"{p_escape_filled} [1]")
print(f"Clean sticking s0 = {s0:.3f} [1]; K = {K:.3f} [1]")
print(f"Temperature = {temperature:.0f} K; pressure = {pressure_torr:.0e} Torr")
print(f"Rough Ni lattice constant = {lattice_nm:.2f} nm")
print(f"CO molecular mass = {mass:.4e} kg")
print(f"Adsorption site density = {site_density:.4e} m^-2")
print(f"Incident flux = {flux:.4e} m^-2 s^-1")
print(f"Arrivals per site = {arrival:.4f} s^-1")
print(f"Mean free path, rough diameter 0.4 nm = {mean_free_path:.0f} m")
for i, x in enumerate(xs):
    print(f"Coverage x = {x:.2f} [1]:")
    print(f"  sticking s = {s0 * sticking_ratio(x, K):.4f} [1]")
    print(f"  E: formula {E_formula[i]:.4f}, Langmuir "
          f"{exposure(x, 1.0):.4f} [1]")
    print(f"  time: formula {times[i]:.3f}, Langmuir "
          f"{langmuir_times[i]:.3f} s")
    print(f"  gas exposure = {times[i] * pressure_torr / 1e-6:.3f} langmuir")
    print(f"  E from random-hop walks = {E_random[i]:.4f} [1]")
    print(f"  E from near-hop walks = {E_near[i]:.4f} "
          f"+/- {near_error[i]:.4f} [1]")
    print(f"  exclusion: available fraction = {free_fraction[i]:.4f} [1]")
    print(f"  exclusion: E = {E_exclusion[i]:.4f}, apparent K = "
          f"{apparent_K[i]:.4f} [1]")
print(f"Walk test with K = 2, E at x = 0.90: {E_slow[1]:.4f}, formula "
      f"{exposure(0.9, 2.0):.4f} [1]")
print(f"Exclusion E change, strip width 8 to 10: {100 * width_change:.2f} %")
print(f"Rough desorption prefactor = {prefactor:.0e} s^-1")
for energy, rate, duration in zip(binding_eV, loss_rates, loss_times):
    print(f"Binding {energy:.1f} eV: loss rate = {rate:.3e} s^-1")
    print(f"  time to x = 0.99: {duration:.3f} s, change "
          f"{100 * (duration / times[-1] - 1):.2f} %")
print("checks complete")
```

Printed output:

```
Largest quadrature difference in E: 1.4e-14 [1]
Largest rate-equation difference in x: 1.7e-14 [1]
Chemisorb, escape, escape over filled: 0.4, 0.1, 0.1 [1]
Clean sticking s0 = 0.800 [1]; K = 0.200 [1]
Temperature = 300 K; pressure = 1e-06 Torr
Rough Ni lattice constant = 0.35 nm
CO molecular mass = 4.6512e-26 kg
Adsorption site density = 8.1633e+18 m^-2
Incident flux = 3.8320e+18 m^-2 s^-1
Arrivals per site = 0.4694 s^-1
Mean free path, rough diameter 0.4 nm = 44 m
Coverage x = 0.50 [1]:
  sticking s = 0.6667 [1]
  E: formula 0.5386, Langmuir 0.6931 [1]
  time: formula 1.434, Langmuir 1.846 s
  gas exposure = 1.434 langmuir
  E from random-hop walks = 0.5386 [1]
  E from near-hop walks = 0.5428 +/- 0.0010 [1]
  exclusion: available fraction = 0.1896 [1]
  exclusion: E = 0.6429, apparent K = 0.7400 [1]
Coverage x = 0.90 [1]:
  sticking s = 0.2857 [1]
  E: formula 1.1805, Langmuir 2.3026 [1]
  time: formula 3.144, Langmuir 6.131 s
  gas exposure = 3.144 langmuir
  E from random-hop walks = 1.1794 [1]
  E from near-hop walks = 1.2440 +/- 0.0018 [1]
  exclusion: available fraction = 0.0479 [1]
  exclusion: E = 1.7835, apparent K = 0.6299 [1]
Coverage x = 0.99 [1]:
  sticking s = 0.0385 [1]
  E: formula 1.7130, Langmuir 4.6052 [1]
  time: formula 4.562, Langmuir 12.263 s
  gas exposure = 4.562 langmuir
  E from random-hop walks = 1.7164 [1]
  E from near-hop walks = 1.8827 +/- 0.0091 [1]
  exclusion: available fraction = 0.0050 [1]
  exclusion: E = 2.7847, apparent K = 0.4964 [1]
Walk test with K = 2, E at x = 0.90: 3.7091, formula 3.7052 [1]
Exclusion E change, strip width 8 to 10: 0.20 %
Rough desorption prefactor = 1e+15 s^-1
Binding 1.2 eV: loss rate = 6.932e-06 s^-1
  time to x = 0.99: 4.562 s, change 0.01 %
Binding 1.1 eV: loss rate = 3.318e-04 s^-1
  time to x = 0.99: 4.574 s, change 0.27 %
checks complete
```
